# Neutral plane of a multilayer strip and the cover that moves it: a numerical check

```python
"""
Result under test: a bonded multilayer strip in pure bending has zero bending
strain at the height
    y_n = sum(M_i t_i y_i) / sum(M_i t_i),
and a top cover of thickness
    t_c = -d + sqrt(d^2 + 2 S / M_c),  S = sum(M_i t_i (y_f - y_i)) > 0,
moves that neutral plane to a chosen height y_f.
Symbols: t_i thickness, y_i mid-height above the bottom face, E_i Young's
modulus, nu_i Poisson ratio, M_i = E_i/(1-nu_i^2) modulus at fixed width,
d distance from y_f to the top of the uncovered stack (sum S runs over that
stack), M_c cover modulus. A layer is the tuple (E, nu, t), bottom layer first.
Example units: GPa and micrometre; strains are printed in percent.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def wide_modulus(layer):
    return layer[0] / (1 - layer[1] ** 2)


def mid_heights(layers):
    t = np.array([layer[2] for layer in layers])
    return np.cumsum(t) - t / 2


def neutral_formula(layers, modulus=wide_modulus):
    weight = np.array([modulus(layer) * layer[2] for layer in layers])
    return weight @ mid_heights(layers) / weight.sum()


def cover_thickness(stack, target, cover_modulus, modulus=wide_modulus):
    weight = np.array([modulus(layer) * layer[2] for layer in stack])
    S = weight @ (target - mid_heights(stack))
    d = sum(layer[2] for layer in stack) - target
    assert S > 0, "a top cover cannot reach this target"
    return -d + np.sqrt(d ** 2 + 2 * S / cover_modulus)


def base_strain(layers, curvature, built_in=None):
    """Strain at the bottom face that makes the summed axial force vanish."""
    built_in = np.zeros(len(layers)) if built_in is None else built_in
    slices, bottom = [], 0.0
    for layer, stress in zip(layers, built_in):
        n = 400
        y = bottom + (np.arange(n) + 0.5) * layer[2] / n
        slices.append((y, wide_modulus(layer), stress, layer[2] / n))
        bottom += layer[2]

    def force(e0):
        return sum(np.sum(s + M * (e0 + curvature * y)) * dy
                   for y, M, s, dy in slices)
    return brentq(force, -1e3, 1e3, xtol=1e-12)


def finite_element_strain(layers, length, nx, per_layer=2):
    """Plane-strain elasticity, nine-node elements, couple applied at one end.
    Returns node heights and axial strain beside the far symmetry plane."""
    rows = [(E, nu, t / per_layer) for E, nu, t in layers
            for _ in range(per_layer)]
    ny, dx = len(rows), length / nx
    n_col = 2 * ny + 1
    n_dof = 2 * (2 * nx + 1) * n_col
    gauss = list(zip(*np.polynomial.legendre.leggauss(3)))

    def shape(s):
        return np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2])

    def slope(s):
        return np.array([s - 0.5, -2 * s, s + 0.5])

    total = sum(layer[2] for layer in layers)
    load = np.zeros(n_dof)
    I, J, V = [], [], []
    heights, bottom = [0.0], 0.0
    for j, (E, nu, dy) in enumerate(rows):
        lam = E * nu / ((1 + nu) * (1 - 2 * nu))
        mu = E / (2 * (1 + nu))
        C = np.array([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0],
                      [0, 0, mu]])
        K = np.zeros((18, 18))
        for r, wr in gauss:
            for s, ws in gauss:
                gx = np.outer(slope(r), shape(s)).ravel() * 2 / dx
                gy = np.outer(shape(r), slope(s)).ravel() * 2 / dy
                B = np.zeros((3, 18))
                B[0, 0::2] = gx
                B[1, 1::2] = gy
                B[2, 0::2] = gy
                B[2, 1::2] = gx
                K += wr * ws * dx * dy / 4 * B.T @ C @ B
        for i in range(nx):
            nodes = np.array([(2 * i + p) * n_col + 2 * j + q
                              for p in range(3) for q in range(3)])
            dof = np.column_stack([2 * nodes, 2 * nodes + 1]).ravel()
            I.append(np.repeat(dof, 18))
            J.append(np.tile(dof, 18))
            V.append(K.ravel())
        end_nodes = 2 * nx * n_col + 2 * j + np.arange(3)
        for s, ws in gauss:
            y = bottom + (1 + s) * dy / 2
            load[2 * end_nodes] += ws * dy / 2 * shape(s) * (y - total / 2)
        heights += [bottom + dy / 2, bottom + dy]
        bottom += dy
    K_all = coo_matrix((np.concatenate(V),
                        (np.concatenate(I), np.concatenate(J))),
                       shape=(n_dof, n_dof)).tocsr()
    fixed = np.append(2 * np.arange(n_col), 1)
    free = np.setdiff1d(np.arange(n_dof), fixed)
    u = np.zeros(n_dof)
    u[free] = spsolve(K_all[free][:, free].tocsc(), load[free])
    first_column = n_col + np.arange(n_col)
    return np.array(heights), u[2 * first_column] / (dx / 2)


def free_width_strain(layers, target, curvature, narrow):
    """Axial strain at the target height when the width may change freely;
    a narrow strip may also curl across its width."""
    A, B, D = np.zeros((2, 2)), np.zeros((2, 2)), np.zeros((2, 2))
    for layer, y in zip(layers, mid_heights(layers) - target):
        nu, t = layer[1], layer[2]
        Q = wide_modulus(layer) * np.array([[1, nu], [nu, 1]])
        A += Q * t
        B += Q * t * y
        D += Q * (t ** 3 / 12 + t * y ** 2)
    if not narrow:
        return np.linalg.solve(A, -B[:, 0] * curvature)[0]
    matrix = np.block([[A, B[:, 1:]], [B[1:, :], D[1:, 1:]]])
    right = -curvature * np.append(B[:, 0], D[1, 0])
    return np.linalg.solve(matrix, right)[0]


# Test stack with a thick stiff layer and strongly different Poisson ratios.
stack = [(4.0, 0.35, 1.0), (1.0, 0.45, 0.4), (30.0, 0.25, 0.2)]
target = mid_heights(stack)[2]
cover = (2.0, 0.40)
t_test = cover_thickness(stack, target, wide_modulus(cover))
covered = stack + [(cover[0], cover[1], t_test)]
height_total = sum(layer[2] for layer in covered)

# Full elasticity: sections stay plane and the strain vanishes at the target.
y_fe, strain_fe = finite_element_strain(covered, 40.0, 60)
line = np.polyfit(y_fe, strain_fe, 1)
fe_plane = -line[1] / line[0]
fe_bend = np.max(np.abs(strain_fe - np.polyval(line, y_fe)))
fe_bend /= np.max(np.abs(strain_fe))
tolerance = 1e-4 * height_total  # leaves room for the decaying end effect
assert fe_bend < 1e-4
assert abs(fe_plane - target) < tolerance
plane_E = neutral_formula(covered, lambda layer: layer[0])
assert abs(plane_E - fe_plane) > 10 * tolerance

# The same plane from the force balance, for a stack not designed to any target.
y_force = -base_strain(stack, 1.0)
assert abs(y_force - neutral_formula(stack)) < 1e-9

# Built-in stress leaves the plane of zero added strain where it was.
built_in = np.array([0.3, -0.2, 5.0, 0.1])
rest = base_strain(covered, 0.0, built_in)
added = base_strain(covered, 1.0, built_in) - rest
assert abs(-added - target) < 1e-9
assert abs(built_in[2] + wide_modulus(stack[2]) * rest) > 0.1

# A target below the uncovered neutral plane cannot be reached by a top cover.
low_target = 0.8 * neutral_formula(stack)
for t in np.geomspace(1e-3, 1e2, 40):
    assert -base_strain(stack + [(2.0, 0.40, t)], 1.0) > low_target

# Equal Poisson ratios: the condition on the width does not matter.
equal = [(E, 0.3, t) for E, nu, t in stack]
t_equal = cover_thickness(equal, target, wide_modulus((2.0, 0.3)))
equal.append((2.0, 0.3, t_equal))
for narrow in (False, True):
    assert abs(free_width_strain(equal, target, 1.0, narrow)) < 1e-10

# Worked example: oxide film on a polymer substrate, rough typical parameters.
substrate = (4.0, 0.35, 50.0)
film = (120.0, 0.30, 0.15)
cover = (2.5, 0.40)
radius_mm = 5.0
kappa = 1 / (radius_mm * 1000)
bare = [substrate, film]
y_film = mid_heights(bare)[1]
M_s, M_f, M_c = (wide_modulus(x) for x in (substrate, film, cover))
t_c = cover_thickness(bare, y_film, M_c)
full = bare + [(cover[0], cover[1], t_c)]
t_s, t_f = substrate[2], film[2]

# Three-layer design found by a root search on the force balance.
t_root = brentq(lambda t: -base_strain(bare + [(*cover, t)], 1.0) - y_film,
                1.0, 500.0)
t_closed = (-t_f + np.sqrt(t_f**2 + 4 * M_s / M_c * t_s * (t_s + t_f))) / 2
assert abs(t_root - t_closed) < 1e-6
assert abs(t_root - t_c) < 1e-6
t_thin = t_s * np.sqrt(M_s / M_c)
assert abs(t_thin / t_root - 1) < t_f / t_s

# The film modulus drops out of the design.
soft = [substrate, (12.0, 0.30, t_f), (*cover, t_c)]
assert abs(-base_strain(soft, 1.0) - y_film) < 1e-8

# Sensitivity to cover thickness, by central difference of the force balance.
stiffness = M_s * t_s + M_f * t_f + M_c * t_c
sensitivity = M_c * (t_c + t_f / 2) / stiffness
step = 0.01
planes = [-base_strain(bare + [(*cover, t_c + h)], 1.0) for h in (step, -step)]
assert abs((planes[0] - planes[1]) / (2 * step) - sensitivity) < 1e-5

y_bare = neutral_formula(bare)
strain_bare = kappa * (y_film - y_bare)
strain_face = kappa * t_f / 2
t_E = cover_thickness(bare, y_film, cover[0], lambda layer: layer[0])
thick = bare + [(*cover, 1.05 * t_c)]
weak = bare + [(0.7 * cover[0], cover[1], t_c)]
strain_thick = kappa * (y_film - neutral_formula(thick))
strain_weak = kappa * (y_film - neutral_formula(weak))
strain_wide = free_width_strain(full, y_film, kappa, False)
strain_narrow = free_width_strain(full, y_film, kappa, True)
alpha_s, alpha_f, warming = 20e-6, 7e-6, 40.0
strain_thermal = (alpha_s - alpha_f) * warming
second_order = (kappa * t_c) ** 2


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("TEST STACK (lengths in units of the substrate thickness)")
show("designed cover thickness", t_test, "", 5)
show("target height", target, "", 5)
show("neutral height, finite elements", fe_plane, "", 5)
show("neutral height if weighted by E alone", plane_E, "", 5)
show("largest departure from a straight strain line", fe_bend, "", 2)
print("INPUTS (rough typical values)")
for name, layer in (("substrate", substrate), ("In2O3 film", film),
                    ("cover", cover)):
    show(name + " Young's modulus", layer[0], "GPa")
    show(name + " Poisson ratio", layer[1], "")
show("substrate thickness", t_s, "um")
show("film thickness", t_f, "um")
show("bending radius", radius_mm, "mm")
print("DESIGN")
show("substrate fixed-width modulus", M_s, "GPa")
show("film fixed-width modulus", M_f, "GPa")
show("cover fixed-width modulus", M_c, "GPa")
show("film mid-height", y_film, "um", 5)
show("neutral height without cover", y_bare, "um")
show("cover thickness", t_c, "um")
show("cover thickness, thin-film estimate", t_thin, "um")
show("cover thickness for a narrow strip (E weights)", t_E, "um")
show("neutral height with cover", neutral_formula(full), "um", 5)
show("plane shift per unit cover thickness", sensitivity, "um/um", 3)
print("BENDING STRAIN (top side in tension)")
show("film mid-plane without cover", 100 * strain_bare, "%", 3)
show("film upper face with cover", 100 * strain_face, "%", 3)
show("substrate outer face with cover", -100 * kappa * y_film, "%", 3)
show("cover outer face", 100 * kappa * (t_c + t_f / 2), "%", 3)
print("NEGLECTED EFFECTS (first four: strain at film mid-plane)")
show("wide strip, width free to change", 100 * strain_wide, "%", 2)
show("narrow strip, free to curl", 100 * strain_narrow, "%", 2)
show("cover 5 % too thick", 100 * strain_thick, "%", 2)
show("cover modulus 30 % lower", 100 * strain_weak, "%", 2)
show("substrate thermal expansion", alpha_s * 1e6, "ppm/K")
show("film thermal expansion", alpha_f * 1e6, "ppm/K")
show("warming", warming, "K")
show("thermal misfit strain", 100 * strain_thermal, "%", 2)
show("second-order bending, scale (t_c/R)^2", 100 * second_order, "%", 2)
print("every check passed")
```

It prints:

```
TEST STACK (lengths in units of the substrate thickness)
designed cover thickness: 1.8913 
target height: 1.5 
neutral height, finite elements: 1.5 
neutral height if weighted by E alone: 1.4884 
largest departure from a straight strain line: 1.6e-09 
INPUTS (rough typical values)
substrate Young's modulus: 4 GPa
substrate Poisson ratio: 0.35 
In2O3 film Young's modulus: 120 GPa
In2O3 film Poisson ratio: 0.3 
cover Young's modulus: 2.5 GPa
cover Poisson ratio: 0.4 
substrate thickness: 50 um
film thickness: 0.15 um
bending radius: 5 mm
DESIGN
substrate fixed-width modulus: 4.558 GPa
film fixed-width modulus: 131.9 GPa
cover fixed-width modulus: 2.976 GPa
film mid-height: 50.075 um
neutral height without cover: 27 um
cover thickness: 61.9 um
cover thickness, thin-film estimate: 61.88 um
cover thickness for a narrow strip (E weights): 63.27 um
neutral height with cover: 50.075 um
plane shift per unit cover thickness: 0.427 um/um
BENDING STRAIN (top side in tension)
film mid-plane without cover: 0.461 %
film upper face with cover: 0.0015 %
substrate outer face with cover: -1 %
cover outer face: 1.24 %
NEGLECTED EFFECTS (first four: strain at film mid-plane)
wide strip, width free to change: 0.0057 %
narrow strip, free to curl: 0.011 %
cover 5 % too thick: -0.027 %
cover modulus 30 % lower: 0.091 %
substrate thermal expansion: 20 ppm/K
film thermal expansion: 7 ppm/K
warming: 40 K
thermal misfit strain: 0.052 %
second-order bending, scale (t_c/R)^2: 0.015 %
every check passed
```
